# Time step and cost of fourth-order Taylor propagation in PAW: a program that tests the result

```python
"""
Result under test: for i S dpsi/dt = H psi (PAW form, S = 1 + P q P^T fixed),
the fourth-order Taylor step with A = S^-1 H is a contraction in the S-norm
exactly when dt <= 2 sqrt(2) / rho, where rho = max |eigenvalue of A|.
The squared S-norm changes per step by
    -(dt^6/72) |A^3 psi|^2 + (dt^8/576) |A^4 psi|^2   (S-norms).
Its cost is compared with Crank-Nicolson solved by a Krylov method that has
S^-1 as its only preconditioner; counts and break-even hold for that solver.
Symbols: P projectors, q augmentation charges, D nonlocal strengths,
dt Taylor step, h Crank-Nicolson step, eps relative residual tolerance.
Hartree atomic units. The model is one-dimensional with two centres.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, expm, lu_factor, lu_solve

rng = np.random.default_rng(7)
attosecond = physical_constants["atomic unit of time"][0] * 1e18


def taylor_step(apply_a, state, dt):
    term = state.astype(complex)
    total = term.copy()
    for k in range(1, 5):
        term = (-1j * dt / k) * apply_a(term)
        total = total + term
    return total


# ---- Amplification factor, from the definition of the Taylor polynomial
xs = sp.symbols("x", positive=True)
factor = sum((-sp.I * xs) ** k / sp.factorial(k) for k in range(5))
modulus2 = sp.expand(factor * sp.conjugate(factor))
assert sp.simplify(modulus2 - (1 - xs**6 / 72 + xs**8 / 576)) == 0
assert sp.solve(sp.Eq(modulus2, 1), xs) == [2 * sp.sqrt(2)]
x_damp = sp.solve(sp.diff(modulus2, xs), xs)
assert x_damp == [sp.sqrt(6)]
min_factor = float(sp.sqrt(modulus2.subs(xs, x_damp[0])))
assert abs(min_factor - 0.5) < 1e-14

# ---- Model with PAW structure
n_grid, spacing = 300, 0.4
x = spacing * (np.arange(n_grid) - n_grid // 2)
centres = (-1.2, 1.2)
well_depth, well_width = 1.5, 1.0
narrow, broad = 0.25, 0.8
q_site, d_site = (-0.7, 0.4), (0.5, -0.3)
columns, q_list, d_list, r_list = [], [], [], []
potential = np.zeros(n_grid)
for centre in centres:
    u = x - centre
    potential -= well_depth * np.exp(-u**2 / (2 * well_width**2))
    shapes = (np.exp(-u**2 / (2 * narrow**2)),
              u * np.exp(-u**2 / (2 * broad**2)))
    for shape, q_value, d_value in zip(shapes, q_site, d_site):
        columns.append(shape / np.linalg.norm(shape))
        q_list.append(q_value)
        d_list.append(d_value)
        r_list.append(centre)
P = np.array(columns).T
q = np.diag(q_list)
kinetic = (np.eye(n_grid) - 0.5 * np.eye(n_grid, k=1)
           - 0.5 * np.eye(n_grid, k=-1)) / spacing**2
H = kinetic + np.diag(potential) + P @ np.diag(d_list) @ P.T
S = np.eye(n_grid) + P @ q @ P.T
# Position operator with the monopole part of the augmentation
X = np.diag(x) + P @ np.diag(np.array(q_list) * np.array(r_list)) @ P.T

woodbury = q @ np.linalg.inv(np.eye(len(q)) + P.T @ P @ q)


def apply_s_inverse(v):
    return v - P @ (woodbury @ (P.T @ v))


def apply_a(v):
    return apply_s_inverse(H @ v)


def s_norm2(v):
    return float(np.real(np.vdot(v, S @ v)))


assert np.allclose(apply_s_inverse(np.eye(n_grid)), np.linalg.inv(S),
                   atol=1e-11)
s_values, s_vectors = np.linalg.eigh(S)
assert s_values[0] > 0
root_s = (s_vectors * np.sqrt(s_values)) @ s_vectors.T
inv_root_s = (s_vectors / np.sqrt(s_values)) @ s_vectors.T
levels, orbitals = eigh(H, S)
rho = np.max(np.abs(levels))
rho_h = np.max(np.abs(np.linalg.eigvalsh(H)))
assert rho <= rho_h / s_values[0]
assert abs(rho / rho_h - 1) > 0.02  # the two radii can be told apart

# ---- Stability threshold from the operator norm of the actual step


def step_norm(dt):
    matrix = taylor_step(apply_a, np.eye(n_grid), dt)
    return np.linalg.norm(root_s @ matrix @ inv_root_s, 2)


limit = 2 * np.sqrt(2) / rho
low, high = 0.01, 1.0
for _ in range(26):
    middle = 0.5 * (low + high)
    if step_norm(middle) > 1 + 1e-9:
        high = middle
    else:
        low = middle
limit_found = 0.5 * (low + high)
assert abs(limit_found / limit - 1) < 1e-6
wrong_limit = 2 * np.sqrt(2) / rho_h
growth_wrong = step_norm(wrong_limit)
assert growth_wrong > 1.001

# ---- Drift of norms and overlaps in one step
pair = rng.normal(size=(n_grid, 2)) + 1j * rng.normal(size=(n_grid, 2))
pair /= np.sqrt(n_grid)
dt_half = 0.5 * limit
after = taylor_step(apply_a, pair, dt_half)
measured = after.conj().T @ S @ after - pair.conj().T @ S @ pair
a3 = apply_a(apply_a(apply_a(pair)))
a4 = apply_a(a3)
predicted = (-dt_half**6 / 72 * a3.conj().T @ S @ a3
             + dt_half**8 / 576 * a4.conj().T @ S @ a4)
assert np.allclose(measured, predicted, rtol=1e-9, atol=1e-11)
assert abs(measured[0, 1]) > 1e-6  # the overlap really drifts

ground = orbitals[:, 0]
e0 = levels[0]
dt_run = 0.9 * limit
x0 = e0 * dt_run
loss_step = x0**6 / 72 - x0**8 / 576
state = ground.astype(complex)
n_drift = 1000
for _ in range(n_drift):
    state = taylor_step(apply_a, state, dt_run)
loss_measured = 1 - s_norm2(state)
loss_predicted = -np.expm1(n_drift * np.log1p(-loss_step))
assert abs(loss_measured / loss_predicted - 1) < 1e-5

# ---- Moving the energy zero to the centre of the spectrum
centre_e = 0.5 * (levels[0] + levels[-1])
limit_shift = 4 * np.sqrt(2) / (levels[-1] - levels[0])


def apply_shifted(v):
    return apply_a(v) - centre_e * v


loss_shift = 1 - s_norm2(taylor_step(apply_shifted, ground,
                                     0.5 * limit_shift))
loss_plain = 1 - s_norm2(taylor_step(apply_a, ground, dt_half))
assert abs(loss_shift - 1 / 12) < 1e-9
assert limit_shift > limit and loss_shift > 100 * loss_plain

# ---- Driven Hamiltonian: each frozen step remains a contraction
field = 0.01
rho_driven = max(np.max(np.abs(eigh(H + sign * field * X, S,
                                    eigvals_only=True)))
                 for sign in (-1, 1))
dt_driven = 0.99 * 2 * np.sqrt(2) / rho_driven
state = pair[:, 0] / np.sqrt(s_norm2(pair[:, 0]))
norms = [1.0]
for step in range(300):
    strength = field * np.sin(0.5 * (step + 0.5) * dt_driven)
    H_now = H + strength * X
    state = taylor_step(lambda v: apply_s_inverse(H_now @ v),
                        state, dt_driven)
    norms.append(s_norm2(state))
assert np.max(np.diff(norms)) < 1e-12

# ---- Global order on a two-state problem, static and driven
S2 = np.array([[1.0, 0.2], [0.2, 0.8]])
H2 = np.array([[-0.5, 0.1], [0.1, 0.4]])
X2 = np.array([[0.3, 0.6], [0.6, -0.2]])
inv2 = np.linalg.inv(S2)
start2 = np.array([1.0, 0.0], dtype=complex)
t2 = 4.0


def error_two_state(dt, drive, reference):
    v = start2.copy()
    for step in range(round(t2 / dt)):
        a2 = inv2 @ (H2 + drive * np.sin((step + 0.5) * dt) * X2)
        v = taylor_step(lambda w: a2 @ w, v, dt)
    return np.linalg.norm(v - reference)


static_ref = expm(-1j * t2 * inv2 @ H2) @ start2
driven_ref = solve_ivp(
    lambda t, v: -1j * inv2 @ ((H2 + np.sin(t) * X2) @ v),
    (0, t2), start2, method="DOP853", rtol=1e-12, atol=1e-13).y[:, -1]
ratio_static = (error_two_state(0.05, 0, static_ref)
                / error_two_state(0.025, 0, static_ref))
ratio_driven = (error_two_state(0.05, 1, driven_ref)
                / error_two_state(0.025, 1, driven_ref))
assert 15 < ratio_static < 17
assert 3.7 < ratio_driven < 4.3

# ---- Phase errors of the two schemes for the ground state


def cn_factor(h):
    return lu_factor(S + 0.5j * h * H)


def cn_step(factors, v, h):
    return lu_solve(factors, S @ v - 0.5j * h * (H @ v))


def phase_error(new_state, step):
    overlap = np.vdot(ground, S @ new_state)
    return abs(np.angle(overlap * np.exp(1j * e0 * step)))


phase_taylor = phase_error(taylor_step(apply_a, ground, dt_run), dt_run)
# Leading-order laws: the next term is of relative order (e0*dt)^2
assert abs(phase_taylor / (abs(x0)**5 / 120) - 1) < 0.05
h_test = 0.1
phase_cn = phase_error(cn_step(cn_factor(h_test), ground, h_test), h_test)
assert abs(phase_cn / (abs(e0 * h_test)**3 / 12) - 1) < 0.02
h_equal = abs(e0) * dt_run**2 / np.sqrt(10)
phase_equal = phase_error(cn_step(cn_factor(h_equal), ground, h_equal),
                          h_equal)
assert abs((phase_equal / h_equal) / (phase_taylor / dt_run) - 1) < 0.05

# ---- Krylov iteration counts from explicitly minimized residuals


def lanczos(apply_m, start, depth):
    basis = np.zeros((len(start), depth + 1), dtype=complex)
    basis[:, 0] = start / np.linalg.norm(start)
    small = np.zeros((depth + 1, depth), dtype=complex)
    for j in range(depth):
        w = apply_m(basis[:, j])
        for _ in range(2):
            part = basis[:, :j + 1].conj().T @ w
            small[:j + 1, j] += part
            w = w - basis[:, :j + 1] @ part
        small[j + 1, j] = np.linalg.norm(w)
        basis[:, j + 1] = w / small[j + 1, j]
    return small


def iteration_count(small, h, reduction):
    def residual(m):
        matrix = np.eye(m + 1, m) + 0.5j * h * small[:m + 1, :m]
        rhs = np.zeros(m + 1, dtype=complex)
        rhs[0] = 1
        y = np.linalg.lstsq(matrix, rhs, rcond=None)[0]
        return np.linalg.norm(rhs - matrix @ y)

    bottom, top = 0, small.shape[1]
    assert residual(top) <= reduction
    while top - bottom > 1:
        m = (top + bottom) // 2
        if residual(m) <= reduction:
            top = m
        else:
            bottom = m
    return top


def krylov_rate(e_low, e_high, h):
    c, r = 0.5 * (e_low + e_high), 0.5 * (e_high - e_low)
    t0 = (2j / h - c) / r
    return abs(np.log(abs(t0 + np.sqrt(t0**2 - 1))))


eps = 1e-8
log_eps = np.log(1 / eps)
break_even = log_eps**2 / 8
nodes = np.cos(np.pi * (np.arange(1500) + 0.5) / 1500)
filled_rows = []
for e_low, h_rho in ((0, break_even), (0, 200.0), (-1, 10.0)):
    energies = 0.5 * (1 + e_low) + 0.5 * (1 - e_low) * nodes
    small = lanczos(lambda v: energies * v, np.ones(1500), 170)
    count = iteration_count(small, h_rho, eps)
    eta = krylov_rate(e_low, 1, h_rho)
    lower = log_eps / eta
    upper = np.ceil(np.arcsinh(1 / eps) / eta)
    # Mean-square residuals may lie slightly below the worst-case bound
    assert 0.9 * lower <= count <= upper
    if e_low == 0:
        assert abs(count / (0.5 * np.sqrt(h_rho) * log_eps) - 1) < 0.08
    else:
        assert abs(eta - np.arcsinh(2 / h_rho)) < 1e-12
        assert count / h_rho > np.sqrt(2)
    filled_rows.append((e_low, h_rho, count, lower, upper))
assert abs(filled_rows[0][2] / break_even / np.sqrt(2) - 1) < 0.08

A_sym = inv_root_s @ H @ inv_root_s
random_small = lanczos(lambda v: A_sym @ v, pair[:, 1], 150)
count_random = iteration_count(random_small, 1.0, eps)
bound_random = np.ceil(np.arcsinh(1 / eps)
                       / krylov_rate(levels[0], levels[-1], 1.0))
assert count_random <= bound_random

# ---- Kicked ground state: error and work of both schemes
kick, t_final = 0.1, 20.0
x_values, x_vectors = eigh(X, S)
kicked = x_vectors @ (np.exp(1j * kick * x_values)
                      * (x_vectors.T @ S @ ground))
assert abs(s_norm2(kicked) - 1) < 1e-10
exact = orbitals @ (np.exp(-1j * levels * t_final)
                    * (orbitals.T @ S @ kicked))
taylor_rows = []
for fraction in (0.9, 0.45):
    n_steps = int(np.ceil(t_final / (fraction * limit)))
    dt = t_final / n_steps
    state = kicked.copy()
    for _ in range(n_steps):
        state = taylor_step(apply_a, state, dt)
    error = np.sqrt(s_norm2(state - exact))
    taylor_rows.append((dt, error, 4 * n_steps))

first_residual = A_sym @ (root_s @ kicked)
state_small = lanczos(lambda v: A_sym @ v, first_residual, 150)
cn_rows = []
for h in (0.02, 0.2, 1.0):
    n_steps = round(t_final / h)
    reduction = eps / (h * np.linalg.norm(first_residual))
    count = iteration_count(state_small, h, reduction)
    factors = cn_factor(h)
    state = kicked.copy()
    for _ in range(n_steps):
        state = cn_step(factors, state, h)
    assert abs(s_norm2(state) - 1) < 1e-9
    error = np.sqrt(s_norm2(state - exact))
    cn_rows.append((h, error, count, n_steps * (count + 1)))

# ---- Output
print(f"grid points {n_grid}, spacing {spacing} bohr")
print(f"centres {centres} bohr")
print(f"well depth {well_depth} hartree, width {well_width} bohr")
print(f"projector widths {narrow}, {broad} bohr")
print(f"q per centre {q_site}; D per centre {d_site} hartree")
print(f"smallest eigenvalue of S: {s_values[0]:.4f}")
print(f"lowest level of A: {e0:.5f} hartree")
print(f"spectral radius of A: {rho:.4f} hartree")
print(f"spectral radius of H alone: {rho_h:.4f} hartree")
print(f"bound |H|/s_min: {rho_h / s_values[0]:.3f} hartree")
print(f"limit 2sqrt2/rho: {limit:.6f} a.u. = {limit*attosecond:.3f} as")
print(f"limit found by bisection: {limit_found:.6f} a.u.")
print(f"false limit from H alone: {wrong_limit:.6f} a.u.")
print(f"growth per step at false limit: {growth_wrong:.4f}")
print(f"smallest |R|: {min_factor:.3f} at x = {float(x_damp[0]):.4f}")
print(f"Taylor run step (0.9 limit): {dt_run:.6f} a.u.")
print(f"ground-state x = e0*dt: {x0:.5f}")
print(f"ground norm^2 loss per step: {loss_step:.4e}")
print(f"loss in {n_drift} steps, predicted: {loss_predicted:.6e}")
print(f"loss in {n_drift} steps, measured: {loss_measured:.6e}")
print(f"overlap drift, random pair, half limit: {abs(measured[0,1]):.3e}")
print(f"centred-spectrum limit: {limit_shift:.6f} a.u.")
print(f"ground loss/step, half limit, original: {loss_plain:.3e}")
print(f"ground loss/step, half limit, centred: {loss_shift:.5f}")
print(f"driven: field {field} a.u., rho {rho_driven:.4f} hartree")
print(f"driven: norm^2 after 300 steps {norms[-1]:.5f}")
print(f"error ratio on halving dt, static: {ratio_static:.3f}")
print(f"error ratio on halving dt, driven: {ratio_driven:.3f}")
print(f"Taylor phase error per step: {phase_taylor:.4e} rad")
print(f"CN phase error per step, h={h_test} a.u.: {phase_cn:.4e} rad")
print(f"CN step for equal phase rate: {h_equal:.6f} a.u.")
print(f"Taylor cost at limit, original energy zero: {4/limit:.3f} applications per a.u. time")
print(f"eps = {eps:.0e}; one-sided break-even h*rho, Taylor not centred = {break_even:.3f}")
for e_low, h_rho, count, lower, upper in filled_rows:
    print(f"spectrum [{e_low},1]rho, h*rho={h_rho:.2f}: m={count}, "
          f"bounds {lower:.1f}, {upper:.0f}")
print(f"model, random state, h=1 a.u.: m={count_random}, "
      f"upper bound {bound_random:.0f}")
print(f"kick {kick} per bohr; final time {t_final} a.u.")
for dt, error, work in taylor_rows:
    print(f"Taylor dt={dt:.5f} a.u.: error {error:.3e}, "
          f"applications {work}")
for h, error, count, work in cn_rows:
    print(f"CN h={h:.2f} a.u.: error {error:.3e}, m={count}, "
          f"applications {work}")
print("success")
```

Output:

```
grid points 300, spacing 0.4 bohr
centres (-1.2, 1.2) bohr
well depth 1.5 hartree, width 1.0 bohr
projector widths 0.25, 0.8 bohr
q per centre (-0.7, 0.4); D per centre (0.5, -0.3) hartree
smallest eigenvalue of S: 0.3005
lowest level of A: -1.56514 hartree
spectral radius of A: 13.4459 hartree
spectral radius of H alone: 12.4985 hartree
bound |H|/s_min: 41.592 hartree
limit 2sqrt2/rho: 0.210356 a.u. = 5.088 as
limit found by bisection: 0.210356 a.u.
false limit from H alone: 0.226301 a.u.
growth per step at false limit: 1.6537
smallest |R|: 0.500 at x = 2.4495
Taylor run step (0.9 limit): 0.189320 a.u.
ground-state x = e0*dt: -0.29631
ground norm^2 loss per step: 9.2975e-06
loss in 1000 steps, predicted: 9.254445e-03
loss in 1000 steps, measured: 9.254445e-03
overlap drift, random pair, half limit: 2.767e-03
centred-spectrum limit: 0.376846 a.u.
ground loss/step, half limit, original: 2.755e-07
ground loss/step, half limit, centred: 0.08333
driven: field 0.01 a.u., rho 13.4525 hartree
driven: norm^2 after 300 steps 0.37442
error ratio on halving dt, static: 15.989
error ratio on halving dt, driven: 4.000
Taylor phase error per step: 1.8442e-05 rad
CN phase error per step, h=0.1 a.u.: 3.1833e-04 rad
CN step for equal phase rate: 0.017740 a.u.
Taylor cost at limit, original energy zero: 19.015 applications per a.u. time
eps = 1e-08; one-sided break-even h*rho, Taylor not centred = 42.415
spectrum [0,1]rho, h*rho=42.42: m=60, bounds 59.5, 62
spectrum [0,1]rho, h*rho=200.00: m=128, bounds 130.0, 135
spectrum [-1,1]rho, h*rho=10.00: m=92, bounds 92.7, 97
model, random state, h=1 a.u.: m=37, upper bound 50
kick 0.1 per bohr; final time 20.0 a.u.
Taylor dt=0.18868 a.u.: error 2.465e-03, applications 424
Taylor dt=0.09434 a.u.: error 1.017e-03, applications 848
CN h=0.02 a.u.: error 2.899e-03, m=4, applications 5000
CN h=0.20 a.u.: error 2.500e-01, m=11, applications 1200
CN h=1.00 a.u.: error 1.393e+00, m=28, applications 580
success
```
